# Does a lower Curie-Weiss temperature in thin capacitors prove mode hardening?: test program

```python
"""Result under test: a film with permittivity C/(T-T0), in series with a
temperature-independent dead layer, extrapolates to
    T0_apparent = T0 - C*lam/L,   lam = t/eps_i,
while the slope of eps0*A/capacitance against T stays L/C.
L: film thickness, t: total dead-layer thickness, h = L+t: total thickness,
eps_i: dead-layer permittivity, C: Curie constant, T0: Curie-Weiss temperature.
Material parameters are rough values in the regime of SrTiO3 films.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq

eps0 = sc.epsilon_0
curie, T0 = 8.0e4, 35.0              # K, K
dead_nm, eps_dead = 1.0, 20.0        # total of two equal layers
lam = dead_nm / eps_dead             # nm
cell = 0.25                          # nm, grid spacing
temps = np.linspace(200.0, 400.0, 11)
totals = np.array([25.0, 50.0, 100.0, 200.0])


def poisson_elastance(eps_cells):
    """eps0*A/capacitance in nm, from the field energy at unit voltage."""
    g = np.asarray(eps_cells) / cell
    n = len(g) - 1
    bands = np.zeros((3, n))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:]
    bands[2, :-1] = -g[1:-1]
    rhs = np.zeros(n)
    rhs[-1] = g[-1]
    phi = np.concatenate(([0.0], solve_banded((1, 1), bands, rhs), [1.0]))
    return 1.0 / np.sum(g * np.diff(phi)**2)


def stack(film_eps, film_nm, layer_eps):
    side = np.full(round(dead_nm / 2 / cell), layer_eps)
    film = np.full(round(film_nm / cell), film_eps)
    return poisson_elastance(np.concatenate((side, film, side)))


def curie_weiss(T):
    return curie / (T - T0)


def constant_layer(T):
    return eps_dead


def fit_line(film_nm, film_law=curie_weiss, layer_law=constant_layer):
    y = [stack(film_law(T), film_nm, layer_law(T)) for T in temps]
    slope, offset = np.polyfit(temps, y, 1)
    return -offset / slope, film_nm / slope


print(f"Inputs: C = {curie:.0f} K, T0 = {T0:.1f} K")
print(f"Dead layers: total {dead_nm:.2f} nm, permittivity {eps_dead:.1f}")
print(f"lambda = {lam:.4f} nm; fit window {temps[0]:.0f}-{temps[-1]:.0f} K")
print(f"Film permittivity at 300 K = {curie_weiss(300):.1f}")

# Thickness series: fitted lines against the derived intercept and slope.
intercepts = []
for h in totals:
    L = h - dead_nm
    apparent_T0, apparent_C = fit_line(L)
    assert abs(apparent_T0 - (T0 - curie * lam / L)) < 1e-4
    assert abs(apparent_C / curie - 1) < 1e-7
    # A film of the same L without dead layer, hardened to the fitted temperature.
    for T in (200.0, 300.0, 400.0):
        hard = np.full(round(L / cell), curie / (T - apparent_T0))
        assert np.isclose(poisson_elastance(hard),
                          stack(curie_weiss(T), L, eps_dead), rtol=1e-7)
    eps_h = h / stack(curie_weiss(300), L, eps_dead)
    # Fit again as reciprocal permittivity normalized by total thickness.
    inv = [stack(curie_weiss(T), L, eps_dead) / h for T in temps]
    m, b = np.polyfit(temps, inv, 1)
    assert np.isclose(1 / m, curie * h / L, rtol=1e-7)
    assert abs(-b / m - apparent_T0) < 1e-4
    intercepts.append(apparent_T0)
    print(f"h = {h:.0f} nm, L = {L:.0f} nm: apparent T0 = {apparent_T0:.1f} K,"
          f" eps(h, 300 K) = {eps_h:.1f}")
    print(f"   apparent C: with L {apparent_C:.0f} K, with h {1/m:.0f} K")

trend, bulk_T0 = np.polyfit(1 / (totals - dead_nm), intercepts, 1)
assert np.isclose(trend, -curie * lam, rtol=1e-6)
assert abs(bulk_T0 - T0) < 1e-3
print(f"Apparent T0 against 1/L: slope {trend:.1f} K nm,"
      f" limit {bulk_T0:.2f} K")

# Thinnest capacitor under bias: dead layer against a hardened film of equal L.
h, L, T_thin = totals[0], totals[0] - dead_nm, intercepts[0]
shift = T0 - T_thin
beta = 8.0e9                         # V m^5/C^3, rough value
c_dead = eps0 / (lam * 1e-9)         # F/m^2


def cubic_charge(volts, T, T_zero):
    a = (T - T_zero) / (eps0 * curie)
    r = np.roots([beta, 0.0, a, -volts / (L * 1e-9)])
    return r[np.argmin(abs(r.imag))].real


def stack_charge(volts, T):
    def mismatch(v_film):
        return cubic_charge(v_film, T, T0) - c_dead * (volts - v_film)
    v = brentq(mismatch, min(0, volts), max(0, volts), xtol=1e-15)
    return c_dead * (volts - v)


def stack_capacitance(volts, T, dv=1e-3):
    return (stack_charge(volts + dv, T) - stack_charge(volts - dv, T)) / (2*dv)


for T in (200.0, 300.0, 400.0):
    for volts in (0.0, 0.5, 1.0):
        D = cubic_charge(volts, T, T_thin)
        stiffness = (T - T_thin) / (eps0 * curie) + 3 * beta * D**2
        assert np.isclose(stack_capacitance(volts, T),
                          1 / (L * 1e-9 * stiffness), rtol=1e-5)
cap0, cap1 = stack_capacitance(0, 300), stack_capacitance(1, 300)
print(f"25 nm total, 300 K; beta = {beta:.1e} V m^5/C^3")
print(f"Capacitance at 0 V = {cap0*100:.3f} uF/cm2")
print(f"Capacitance at 1 V = {cap1*100:.3f} uF/cm2")

# Soft-mode absorption peaks of parallel and series layers.
mode = 90.0                          # cm^-1 at 300 K, rough value
strength = mode**2 * curie_weiss(300)
freq = np.linspace(50.0, 180.0, 260001)
damping = 0.5                        # cm^-1, small to locate the pole


def film_response(background):
    return background + strength / (mode**2 - freq**2 - 1j*damping*freq)


def series_peak(background):
    response = h / (L / film_response(background) + lam)
    return freq[np.argmax(response.imag)]


parallel = (L * film_response(0.0) + dead_nm * eps_dead) / h
in_plane = freq[np.argmax(parallel.imag)]
normal = series_peak(0.0)
assert abs(in_plane - mode) < 0.01
assert abs(normal - mode * np.sqrt((300 - T_thin) / (300 - T0))) < 0.01
print(f"Film soft mode set at 300 K = {mode:.1f} cm^-1")
print(f"In-plane absorption peak = {in_plane:.1f} cm^-1")
print(f"Normal mode at fixed voltage = {normal:.1f} cm^-1")
eps_back = 5.0
print(f"Same with background permittivity {eps_back:.0f}:"
      f" {series_peak(eps_back):.1f} cm^-1")

# Neglected effects on the fitted line of the thinnest capacitor.
quantum_T = 80.0                     # K, rough saturation temperature


def with_background(T):
    return eps_back + curie_weiss(T)


def quantum_film(T):
    return curie / (quantum_T / 2 / np.tanh(quantum_T / (2*T)) - T0)


kappa = 2.0e-4                       # 1/K, assumed rough drift


def drifting_layer(T):
    return eps_dead * (1 - kappa * (T - 300))


background_fit = fit_line(L, film_law=with_background)
quantum_fit = fit_line(L, film_law=quantum_film)
drift_fit = fit_line(L, layer_law=drifting_layer)
assert abs(curie / drift_fit[1] - 1 - kappa * shift) < 1e-3
print(f"Shift of T0 at 25 nm total = {shift:.1f} K")
print(f"Fit with background {eps_back:.0f}: T0 {background_fit[0]:.1f} K,"
      f" C {background_fit[1]:.0f} K")
print(f"Fit with quantum saturation ({quantum_T:.0f} K):"
      f" T0 {quantum_fit[0]:.1f} K, C {quantum_fit[1]:.0f} K")
print(f"Fit with layer drift {kappa:.1e}/K: T0 {drift_fit[0]:.1f} K,"
      f" C {drift_fit[1]:.0f} K")
print(f"Slope change from drift = {100*(curie/drift_fit[1]-1):.2f} %")

# Strain: elastic energy with free out-of-plane strain, then its curvature.
s11, s12, Q11, Q12 = 3.5e-12, -0.85e-12, 0.046, -0.013
misfit = 1.0e-3
compliance = np.full((3, 3), s12) + np.eye(3) * (s11 - s12)
stiff = np.linalg.inv(compliance)


def elastic_energy(P):
    e = np.array([misfit - Q12*P**2, misfit - Q12*P**2, 0.0])
    e[2] = -(stiff[2, 0]*e[0] + stiff[2, 1]*e[1]) / stiff[2, 2]
    return 0.5 * e @ stiff @ e


P_step = 0.003
curvature = 2 * (elastic_energy(P_step) - elastic_energy(0)) / P_step**2
assert np.isclose(curvature, -4*Q12*misfit/(s11+s12), rtol=1e-3)
print(f"Strain inputs: s11 {s11:.2e}, s12 {s12:.2e} 1/Pa;"
      f" Q12 {Q12:.3f} m^4/C^2")
print(f"Intrinsic T0 change for {100*misfit:.1f} % tensile strain ="
      f" {-eps0*curie*curvature:.1f} K")

# Nonlinearity at a steady bias, electric fields and leakage.
signal = 0.05                        # V, steady bias or signal amplitude
nonlinear = 1 - stack_capacitance(signal, 300) / cap0
print(f"Capacitance drop at steady {1000*signal:.0f} mV = {100*nonlinear:.3f} %")
for volts in (signal, 1.0):
    D = stack_charge(volts, 300)
    dead_field = D / (eps0 * eps_dead)
    film_field = (volts - D / c_dead) / (L * 1e-9)
    print(f"At {volts:.2f} V: D = {100*D:.3f} uC/cm2, field film"
          f" {film_field/1e8:.4f}, dead layer {dead_field/1e8:.3f} MV/cm")
barrier, T_hot, hertz = 1.0, 400.0, 1.0e4
hot_field = stack_charge(signal, T_hot) / (eps0 * eps_dead)
lowering = np.sqrt(sc.e * hot_field / (4*np.pi*eps0*eps_back))
richardson = 4*np.pi*sc.m_e*sc.k**2*sc.e/sc.h**3
leak = richardson*T_hot**2*np.exp(-(barrier-lowering)*sc.e/(sc.k*T_hot))
displacement = 2*np.pi*hertz*stack_capacitance(0, T_hot)*signal
print(f"Leakage inputs: barrier {barrier:.1f} eV, {T_hot:.0f} K,"
      f" {hertz/1000:.0f} kHz, {1000*signal:.0f} mV")
print(f"Barrier lowering if dead-layer field held throughout = {lowering:.3f} eV")
print(f"Thermionic/displacement current, same field = {leak/displacement:.2e}")
energy = 5.0                         # eV, rough metal kinetic energy
decay = np.sqrt(2*sc.m_e*barrier*sc.e) / sc.hbar
top = energy + barrier
transmission = 1/(1+top**2*np.sinh(decay*h*1e-9)**2/(4*energy*barrier))
print(f"log10 tunnelling probability through {h:.0f} nm ="
      f" {np.log10(transmission):.1f}")
assert nonlinear < 0.01 and leak / displacement < 0.05
print("tests ok")
```

Printed output:

```
Inputs: C = 80000 K, T0 = 35.0 K
Dead layers: total 1.00 nm, permittivity 20.0
lambda = 0.0500 nm; fit window 200-400 K
Film permittivity at 300 K = 301.9
h = 25 nm, L = 24 nm: apparent T0 = -131.7 K, eps(h, 300 K) = 193.1
   apparent C: with L 80000 K, with h 83333 K
h = 50 nm, L = 49 nm: apparent T0 = -46.6 K, eps(h, 300 K) = 235.5
   apparent C: with L 80000 K, with h 81633 K
h = 100 nm, L = 99 nm: apparent T0 = -5.4 K, eps(h, 300 K) = 264.6
   apparent C: with L 80000 K, with h 80808 K
h = 200 nm, L = 199 nm: apparent T0 = 14.9 K, eps(h, 300 K) = 282.0
   apparent C: with L 80000 K, with h 80402 K
Apparent T0 against 1/L: slope -4000.0 K nm, limit 35.00 K
25 nm total, 300 K; beta = 8.0e+09 V m^5/C^3
Capacitance at 0 V = 6.837 uF/cm2
Capacitance at 1 V = 5.867 uF/cm2
Film soft mode set at 300 K = 90.0 cm^-1
In-plane absorption peak = 90.0 cm^-1
Normal mode at fixed voltage = 114.9 cm^-1
Same with background permittivity 5: 114.6 cm^-1
Shift of T0 at 25 nm total = 166.7 K
Fit with background 5: T0 -141.4 K, C 82670 K
Fit with quantum saturation (80 K): T0 -136.3 K, C 80517 K
Fit with layer drift 2.0e-04/K: T0 -117.8 K, C 77419 K
Slope change from drift = 3.33 %
Strain inputs: s11 3.50e-12, s12 -8.50e-13 1/Pa; Q12 -0.013 m^4/C^2
Intrinsic T0 change for 0.1 % tensile strain = -13.9 K
Capacitance drop at steady 50 mV = 0.046 %
At 0.05 V: D = 0.342 uC/cm2, field film 0.0128, dead layer 0.193 MV/cm
At 1.00 V: D = 6.480 uC/cm2, field film 0.2642, dead layer 3.659 MV/cm
Leakage inputs: barrier 1.0 eV, 400 K, 10 kHz, 50 mV
Barrier lowering if dead-layer field held throughout = 0.067 eV
Thermionic/displacement current, same field = 1.95e-03
log10 tunnelling probability through 25 nm = -110.9
tests ok
```
